**Kittel antiferroelectric: double loops and their two stability limits**

The program tests the forward field E_F = (4/3)(g−f)√[(g−f)/(6h)] and the backward field E_B = (2/3)(g+f)√[(g−2f)/(3h)]. Here f and h are the quadratic and quartic coefficients of each sublattice, and g is the coupling between sublattices. It follows the two polarizations by local relaxation through a full field cycle and asserts that the jumps agree with the formulas to within two field steps of 0.005 MV/cm. It also asserts the soft modes, the number of minima at three fields, the barrier laws near both limits, and the equality of loop work and energy drops within the grid error. Further sweeps cover a continuous transition, a polar state that survives at zero field, and a series SiO2 layer. For the example the output gives E_F = 2.01 MV/cm and E_B = 0.795 MV/cm, with 33.5 J/cm³ dissipated per full cycle. The estimates of breakdown, tunnelling, thermal switching and heating use rough material values and are not predictions for a particular film.

## Program and output

```python
"""Double hysteresis of Kittel's two-sublattice antiferroelectric.

Free energy per volume, with sublattice polarizations a and b:
    G = f(a^2+b^2) + g a b + h(a^4+b^4) - E(a+b),   g > 0, h > 0
P = a+b is the polarization, A = a-b the staggered order.
Result under test: for -g < f < g/3 the antipolar state is lost at
    E_F = (4/3)(g-f) sqrt((g-f)/(6h))      (fold, mixed soft mode)
and the polar state is lost at
    E_B = (2/3)(g+f) sqrt((g-2f)/(3h))     (pitchfork, staggered soft mode).
Units: E in MV/cm, P in uC/cm2, G in J/cm3 (= MV/cm * uC/cm2).
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.optimize import brentq

EPS0 = const.epsilon_0 * 1e10      # uC/cm2 per MV/cm


def forward_field(f, g, h):
    return 4 / 3 * (g - f) * np.sqrt((g - f) / (6 * h))


def backward_field(f, g, h):
    return 2 / 3 * (g + f) * np.sqrt((g - 2 * f) / (3 * h))


def energy(a, b, field, f, g, h):
    return f*(a*a + b*b) + g*a*b + h*(a**4 + b**4) - field*(a + b)


def sweep(drives, f, g, h, start, gain=1.0, feedback=0.0):
    """Local relaxation at each drive; local field = gain*drive - feedback*P.
    A small staggered kick at each step stands for fluctuations."""
    a, b = start
    polarization = []
    for drive in drives:
        a += 1e-3
        b -= 1e-3
        for _ in range(40000):
            field = gain * drive - feedback * (a + b)
            slope_a = 2*f*a + g*b + 4*h*a*a*a - field
            slope_b = 2*f*b + g*a + 4*h*b*b*b - field
            a -= 0.7 * slope_a
            b -= 0.7 * slope_b
            if abs(slope_a) + abs(slope_b) < 1e-8:
                break
        polarization.append(a + b)
    return np.array(polarization), (a, b)


def jump_drives(drives, polarization):
    return drives[1:][np.abs(np.diff(polarization)) > 1.5]


def antipolar_start(f, g, h):
    half = 0.5 * np.sqrt((g - 2*f) / h)
    return half, -half


# ---------------- example parameters ----------------
f, g, h = -0.04, 0.12, 3.0e-4
thickness = 10.0                   # nm
E_max = 3.0
E_F, E_B = forward_field(f, g, h), backward_field(f, g, h)
P1 = np.sqrt((g - f) / (6*h))
A1 = np.sqrt((g - 3*f) / (2*h))
P2 = np.sqrt((g - 2*f) / (3*h))

# ---------------- full loop by relaxation ----------------
step = 0.005
up = np.linspace(0, E_max, 601)
down = np.linspace(E_max, -E_max, 1201)
back = down[::-1]
P_up, state = sweep(up, f, g, h, antipolar_start(f, g, h))
P_down, state = sweep(down, f, g, h, state)
P_back, state = sweep(back, f, g, h, state)
seen_F = jump_drives(up, P_up)[0]
seen_down = jump_drives(down, P_down)
seen_back = jump_drives(back, P_back)
seen_B = seen_down[0]
# jumps can be seen only on the field grid, possibly one step late
assert abs(seen_F - E_F) < 2*step
assert abs(seen_B - E_B) < 2*step
assert abs(seen_down[-1] + E_F) < 2*step
assert abs(seen_back[0] + E_B) < 2*step
assert abs(seen_back[-1] - E_F) < 2*step
assert abs(P_down[600]) < 1e-4     # no remanence at zero field

anti = up < E_F - 0.01
assert np.max(np.abs(2*(g-f)*P_up[anti] - 4*h*P_up[anti]**3 - up[anti])) < 1e-5
polar = down > E_B + 0.02
assert np.max(np.abs((f+g/2)*P_down[polar] + h/2*P_down[polar]**3
                     - down[polar])) < 1e-5
assert abs(P_up[2]/up[2] * 2*(g-f) - 1) < 1e-3

# ---------------- soft modes from the symbolic Hessian ----------------
sa, sb, sE, sf, sg, sh = sp.symbols('a b E f g h')
G_sym = energy(sa, sb, sE, sf, sg, sh)
hessian = sp.lambdify((sa, sb, sf, sg, sh), sp.hessian(G_sym, (sa, sb)))
values, vectors = np.linalg.eigh(
    np.array(hessian((P1+A1)/2, (P1-A1)/2, f, g, h), float))
fold_mode = vectors[:, 0]
mode_ratio = (fold_mode[0]-fold_mode[1]) / (fold_mode[0]+fold_mode[1])
assert abs(values[0]) < 1e-10 and values[1] > 0
assert abs(mode_ratio + np.sqrt(3*(g-f)/(g-3*f))) < 1e-8
values, vectors = np.linalg.eigh(np.array(hessian(P2/2, P2/2, f, g, h), float))
assert abs(values[0]) < 1e-10 and values[1] > 0
assert abs(vectors[:, 0].sum()) < 1e-8
gap_squared = (sp.Rational(8, 27)*(sg-sf)**3/sh
               - sp.Rational(4, 27)*(sg+sf)**2*(sg-2*sf)/sh)
assert sp.simplify(gap_squared - 4*sg*(sg-3*sf)**2/(27*sh)) == 0
assert abs(E_F**2 - E_B**2 - 4*g*(g-3*f)**2/(27*h)) < 1e-10


# ---------------- all minima from many starting points ----------------
def count_minima(field):
    a, b = np.meshgrid(np.linspace(-20, 20, 22), np.linspace(-19.63, 20.37, 22))
    for _ in range(5000):
        da = 2*f*a + g*b + 4*h*a**3 - field
        db = 2*f*b + g*a + 4*h*b**3 - field
        a, b = a - 0.7*da, b - 0.7*db
    points = np.column_stack((a.ravel(), b.ravel()))
    distinct = []
    for point in points:
        if all(np.linalg.norm(point - other) > 0.01 for other in distinct):
            distinct.append(point)
    return len(distinct)


minima = [count_minima(field) for field in (0.4, 1.4, 2.5)]
assert minima == [2, 3, 1]

# ---------------- other regimes of f ----------------
for f_test, top, bottom in ((0.02, 1.5, 0.0), (-0.15, 5.0, -1.0)):
    rise = np.arange(0, top + 0.0025, 0.005)
    fall = np.arange(top, bottom - 0.0025, -0.005)
    P_rise, state = sweep(rise, f_test, g, h, antipolar_start(f_test, g, h))
    P_fall, state = sweep(fall, f_test, g, h, state)
    assert abs(jump_drives(rise, P_rise)[0] - forward_field(f_test, g, h)) < 0.01
    assert abs(jump_drives(fall, P_fall)[0] - backward_field(f_test, g, h)) < 0.01
assert backward_field(-0.15, g, h) < 0
rise = np.linspace(0, 1.5, 301)
P_rise, state = sweep(rise, 0.05, g, h, antipolar_start(0.05, g, h))
P_fall, state = sweep(rise[::-1], 0.05, g, h, state)
continuous_gap = np.max(np.abs(P_rise - P_fall[::-1]))
assert continuous_gap < 0.25       # at most a one- or two-step grid delay


# ---------------- energies, loop work and barriers ----------------
def branch_states(field):
    """Antipolar minimum, saddle and polar minimum for E_B < field < E_F."""
    roots = np.sort(np.roots([-4*h, 0, 2*(g-f), -field]).real)
    pairs = []
    for P in roots[1:]:
        A = np.sqrt(max(0.0, (g-2*f)/h - 3*P*P))
        pairs.append(((P+A)/2, (P-A)/2))
    P = np.max(np.roots([h/2, 0, f+g/2, -field]).real)
    return pairs[0], pairs[1], (P/2, P/2)


def energies(field):
    return [energy(*pair, field, f, g, h) for pair in branch_states(field)]


def forward_barrier(field):
    low, saddle, high = energies(field)
    return saddle - low


def backward_barrier(field):
    low, saddle, high = energies(field)
    return saddle - high


lo, hi = E_B + 1e-6, E_F - 1e-6
E_T = brentq(lambda x: energies(x)[0] - energies(x)[2], lo, hi)
saddle_eigs = np.linalg.eigvalsh(
    np.array(hessian(*branch_states(E_T)[1], f, g, h), float))
assert saddle_eigs[0] < 0 < saddle_eigs[1]
delta = 2e-3
fold_law = 4/3 * delta**1.5 / np.sqrt(12*h*P1)
fork_law = 3*(g-2*f)*delta**2 / (4*g*(g-3*f))
assert abs(forward_barrier(E_F-delta)/fold_law - 1) < 0.02
assert abs(backward_barrier(E_B+delta)/fork_law - 1) < 0.02

P_after_F = np.max(np.roots([h/2, 0, f+g/2, -E_F]).real)
P_after_B = np.sort(np.roots([-4*h, 0, 2*(g-f), -E_B]).real)[1]
A_after_B = np.sqrt((g-2*f)/h - 3*P_after_B**2)
drop_F = (energy((P1+A1)/2, (P1-A1)/2, E_F, f, g, h)
          - energy(P_after_F/2, P_after_F/2, E_F, f, g, h))
drop_B = (energy(P2/2, P2/2, E_B, f, g, h)
          - energy((P_after_B+A_after_B)/2, (P_after_B-A_after_B)/2,
                   E_B, f, g, h))
cycle_E = np.concatenate((down, back))
cycle_P = np.concatenate((P_down, P_back))
cycle_work = np.sum(0.5*(cycle_E[1:]+cycle_E[:-1]) * np.diff(cycle_P))
jump_charge = 2*(P_after_F - P1 + P2 - P_after_B)
assert abs(cycle_work - 2*(drop_F+drop_B)) < 2*step*jump_charge

# ---------------- series SiO2 layer under voltage control ----------------
eps_oxide = 3.9


def stack_response(oxide):
    """Solve voltage division and continuity of displacement.
    Returns local field per volt and the depolarizing coefficient."""
    matrix = np.array([[0.1*thickness, 0.1*oxide], [EPS0, -EPS0*eps_oxide]])
    per_volt = np.linalg.solve(matrix, [1.0, 0.0])[0]
    per_P = np.linalg.solve(matrix, [0.0, -1.0])[0]
    return per_volt, -per_P


oxide = 0.5
k = oxide / (EPS0 * (eps_oxide*thickness + oxide))
volts_per_field = 0.1 * (thickness + oxide/eps_oxide)
V_F = forward_field(f+k/2, g+k, h) * volts_per_field
V_B = backward_field(f+k/2, g+k, h) * volts_per_field
gain, feedback = stack_response(oxide)
volts = np.linspace(0, 4.5, 901)
P_rise, state = sweep(volts, f, g, h, antipolar_start(f, g, h), gain, feedback)
P_fall, state = sweep(volts[::-1], f, g, h, state, gain, feedback)
assert abs(jump_drives(volts, P_rise)[0] - V_F) < 0.01
assert abs(jump_drives(volts[::-1], P_fall)[0] - V_B) < 0.01
P1_stack = np.sqrt((g-f+k/2) / (6*h))
oxide_field = (P1_stack + EPS0*(gain*V_F-feedback*P1_stack)) / (EPS0*eps_oxide)

k_critical = 2*(g-3*f)
oxide_critical = (k_critical*EPS0*eps_oxide*thickness) / (1-k_critical*EPS0)
openings = []
for factor in (0.6, 1.5):
    gain, feedback = stack_response(factor*oxide_critical)
    volts = np.linspace(0, 14, 1401)
    P_rise, state = sweep(volts, f, g, h, antipolar_start(f, g, h),
                          gain, feedback)
    P_fall, state = sweep(volts[::-1], f, g, h, state, gain, feedback)
    openings.append(np.max(np.abs(P_rise - P_fall[::-1])))
assert openings[0] > 1.0 and openings[1] < 0.3

# ---------------- sizes of neglected effects ----------------
temperature, attempt_rate, dwell = 300.0, 1e12, 1e-3
activation = const.k*temperature*np.log(attempt_rate*dwell)
thermal = {}
for side in (10.0, 5.0):
    needed = activation / (side*1e-9)**3 / 1e6
    thermal[side] = (brentq(lambda x: forward_barrier(x)-needed, lo, hi),
                     brentq(lambda x: backward_barrier(x)-needed, lo, hi))
curie_constant = 1e5               # K, rough for a displacive oxide
f_warm = f + 100 / (const.epsilon_0*curie_constant) / 1e10
breakdown, oxide_breakdown = 4.0, 10.0       # MV/cm, rough
heat_capacity = 3.0                # J/(cm3 K), rough
barrier_eV, mass_ratio = 2.0, 0.3            # rough tunnelling inputs
phi, field_SI = barrier_eV*const.e, E_max*1e8
exponent = (4*np.sqrt(2*mass_ratio*const.m_e)*phi**1.5
            / (3*const.hbar*const.e*field_SI))
tunnel_current = (const.e**3*field_SI**2/(8*np.pi*const.h*phi*mass_ratio)
                  * np.exp(-exponent) * 1e-4)

# ---------------- printed results ----------------
print(f"f, g = {f:.3f}, {g:.3f} (MV/cm)/(uC/cm2)")
print(f"h = {h:.1e} (MV/cm)/(uC/cm2)^3")
print(f"film thickness = {thickness:.1f} nm; peak field = {E_max:.1f} MV/cm")
print(f"zero-field sublattice P = {antipolar_start(f,g,h)[0]:.2f} uC/cm2")
print(f"zero-field relative permittivity = {1+1/(2*(g-f)*EPS0):.1f}")
print(f"fold: P1 = {P1:.2f}, A1 = {A1:.2f} uC/cm2")
print(f"polar limit: P2 = {P2:.2f} uC/cm2")
print(f"E_F formula, sweep = {E_F:.4f}, {seen_F:.4f} MV/cm")
print(f"E_B formula, sweep = {E_B:.4f}, {seen_B:.4f} MV/cm")
print(f"sweep field step = {step:.3f} MV/cm")
print(f"film voltages V_F, V_B = {0.1*E_F*thickness:.3f}, "
      f"{0.1*E_B*thickness:.3f} V")
print(f"P after forward jump = {P_after_F:.2f} uC/cm2")
print(f"P after backward jump = {P_after_B:.2f} uC/cm2")
print(f"P at peak field = {P_up[-1]:.2f} uC/cm2")
print(f"fold soft mode dA/dP = {mode_ratio:.4f}")
print(f"minima at 0.4, 1.4, 2.5 MV/cm = {minima}")
print(f"equal-energy field = {E_T:.4f} MV/cm")
print(f"barrier at equal energy = {forward_barrier(E_T):.3f} J/cm3")
print(f"energy drops forward, backward = {drop_F:.3f}, {drop_B:.3f} J/cm3")
print(f"work per full cycle, drops = {2*(drop_F+drop_B):.3f} J/cm3")
print(f"work per full cycle, sweep = {cycle_work:.3f} J/cm3")
print(f"f=0.02: E_F, E_B = {forward_field(.02,g,h):.3f}, "
      f"{backward_field(.02,g,h):.3f} MV/cm")
print(f"f=-0.15: E_F, E_B = {forward_field(-.15,g,h):.3f}, "
      f"{backward_field(-.15,g,h):.3f} MV/cm")
print(f"f=0.05: largest up-down P gap = {continuous_gap:.3f} uC/cm2")
print(f"rough film breakdown = {breakdown:.1f} MV/cm; "
      f"peak/breakdown = {E_max/breakdown:.2f}")
print(f"rough tunnel barrier = {barrier_eV:.1f} eV; mass = {mass_ratio:.1f} m_e")
print(f"Fowler-Nordheim current at peak = {tunnel_current:.1e} A/cm2")
print(f"tunnel charge in 1 ms = {tunnel_current*1e-3*1e6:.1e} uC/cm2")
print(f"temperature = {temperature:.0f} K; attempt rate = {attempt_rate:.0e} /s")
print(f"dwell = {dwell*1e3:.0f} ms; activation = {activation/const.e:.3f} eV")
for side, fields in thermal.items():
    print(f"{side:.0f} nm cube: thermal E_F, E_B = "
          f"{fields[0]:.3f}, {fields[1]:.3f} MV/cm")
print(f"rough Curie constant = {curie_constant:.0e} K")
print(f"100 K warmer: f = {f_warm:.4f} (MV/cm)/(uC/cm2)")
print(f"100 K warmer: E_F, E_B = {forward_field(f_warm,g,h):.3f}, "
      f"{backward_field(f_warm,g,h):.3f} MV/cm")
print(f"rough heat capacity = {heat_capacity:.1f} J/(cm3 K)")
print(f"adiabatic heating per cycle = "
      f"{2*(drop_F+drop_B)/heat_capacity:.1f} K")
print(f"SiO2 layer = {oxide:.1f} nm; relative permittivity = {eps_oxide:.1f}")
print(f"series coefficient k = {k:.4f} (MV/cm)/(uC/cm2)")
print(f"stack V_F, V_B = {V_F:.3f}, {V_B:.3f} V")
print(f"stack P at forward fold = {P1_stack:.2f} uC/cm2")
print(f"SiO2 field at forward fold = {oxide_field:.1f} MV/cm")
print(f"rough SiO2 breakdown = {oxide_breakdown:.0f} MV/cm")
print(f"SiO2 charge limit = {EPS0*eps_oxide*oxide_breakdown:.2f} uC/cm2")
print(f"sheet density for P after jump = {P_after_F*1e-6/const.e:.2e} /cm2")
print(f"critical k = {k_critical:.3f} (MV/cm)/(uC/cm2)")
print(f"SiO2 thickness that removes loop = {oxide_critical:.2f} nm")
print(f"P gap at 0.6, 1.5 critical = {openings[0]:.2f}, "
      f"{openings[1]:.3f} uC/cm2")
print("all tests passed")
```

Printed output:

```
f, g = -0.040, 0.120 (MV/cm)/(uC/cm2)
h = 3.0e-04 (MV/cm)/(uC/cm2)^3
film thickness = 10.0 nm; peak field = 3.0 MV/cm
zero-field sublattice P = 12.91 uC/cm2
zero-field relative permittivity = 36.3
fold: P1 = 9.43, A1 = 20.00 uC/cm2
polar limit: P2 = 14.91 uC/cm2
E_F formula, sweep = 2.0113, 2.0150 MV/cm
E_B formula, sweep = 0.7950, 0.7900 MV/cm
sweep field step = 0.005 MV/cm
film voltages V_F, V_B = 2.011, 0.795 V
P after forward jump = 21.89 uC/cm2
P after backward jump = 2.55 uC/cm2
P at peak field = 25.51 uC/cm2
fold soft mode dA/dP = -1.4142
minima at 0.4, 1.4, 2.5 MV/cm = [2, 3, 1]
equal-energy field = 1.5234 MV/cm
barrier at equal energy = 2.484 J/cm3
energy drops forward, backward = 6.848, 9.889 J/cm3
work per full cycle, drops = 33.473 J/cm3
work per full cycle, sweep = 33.566 J/cm3
f=0.02: E_F, E_B = 0.994, 0.880 MV/cm
f=-0.15: E_F, E_B = 4.409, -0.432 MV/cm
f=0.05: largest up-down P gap = 0.001 uC/cm2
rough film breakdown = 4.0 MV/cm; peak/breakdown = 0.75
rough tunnel barrier = 2.0 eV; mass = 0.3 m_e
Fowler-Nordheim current at peak = 1.1e-08 A/cm2
tunnel charge in 1 ms = 1.1e-05 uC/cm2
temperature = 300 K; attempt rate = 1e+12 /s
dwell = 1 ms; activation = 0.536 eV
10 nm cube: thermal E_F, E_B = 1.959, 0.925 MV/cm
5 nm cube: thermal E_F, E_B = 1.804, 1.170 MV/cm
rough Curie constant = 1e+05 K
100 K warmer: f = -0.0287 (MV/cm)/(uC/cm2)
100 K warmer: E_F, E_B = 1.802, 0.855 MV/cm
rough heat capacity = 3.0 J/(cm3 K)
adiabatic heating per cycle = 11.2 K
SiO2 layer = 0.5 nm; relative permittivity = 3.9
series coefficient k = 0.1430 (MV/cm)/(uC/cm2)
stack V_F, V_B = 3.545, 2.964 V
stack P at forward fold = 11.34 uC/cm2
SiO2 field at forward fold = 33.3 MV/cm
rough SiO2 breakdown = 10 MV/cm
SiO2 charge limit = 3.45 uC/cm2
sheet density for P after jump = 1.37e+14 /cm2
critical k = 0.480 (MV/cm)/(uC/cm2)
SiO2 thickness that removes loop = 1.73 nm
P gap at 0.6, 1.5 critical = 3.81, 0.013 uC/cm2
all tests passed
```
